# Fin-width variance from two equally rough, correlated edges: test program

```python
"""Local width variance of a fin with two equally rough, correlated edges.

Result under test:  Var W = 2 sigma^2 (1 - rho)
  W      local fin width, right edge minus left edge, at one position x
  sigma  rms displacement of each edge about its mean line
  rho    correlation of the two displacements, both measured along +y
Spacer patterning (both edges follow one mandrel sidewall) has rho > 0.
Lengths are in nm.
"""
import numpy as np
from scipy.integrate import quad
from scipy.special import erf
from scipy.stats import multivariate_normal

mean_width = 7.0
sigma = 0.5
corr_length = 20.0      # edge autocorrelation exp(-(s/corr_length)^2)
gate_length = 20.0
correlations = (0.0, 0.8, -0.8)


def width_variance(s_left, s_right, rho):
    return s_left**2 + s_right**2 - 2 * rho * s_left * s_right


def density_average(function, s_left, s_right, rho):
    """Average of function(left, right) over a joint Gaussian density."""
    half = 8 * max(s_left, s_right)
    grid = np.linspace(-half, half, 401)
    left, right = np.meshgrid(grid, grid, indexing="ij")
    cross = rho * s_left * s_right
    cov = [[s_left**2, cross], [cross, s_right**2]]
    pdf = multivariate_normal([0, 0], cov).pdf(np.dstack((left, right)))
    return np.sum(function(left, right) * pdf) * (grid[1] - grid[0])**2


print(f"mean fin width: {mean_width:.1f} nm")
print(f"rms roughness of each edge: {sigma:.2f} nm")
print(f"edge variance: {sigma**2:.3f} nm^2")
print(f"correlation length: {corr_length:.0f} nm")
print(f"gate length: {gate_length:.0f} nm")

# Three correlations: formula against integration and a discrete sum
for rho in correlations:
    var_w = 2 * sigma**2 * (1 - rho)
    var_c = sigma**2 * (1 + rho) / 2
    integrated = density_average(
        lambda l, r: (r - l)**2, sigma, sigma, rho)
    centre = density_average(
        lambda l, r: ((r + l) / 2)**2, sigma, sigma, rho)
    two_valued = sum(
        (1 + rho * a * b) / 4 * (sigma * b - sigma * a)**2
        for a in (-1, 1) for b in (-1, 1))
    assert abs(integrated - var_w) < 1e-8
    assert abs(centre - var_c) < 1e-8
    assert abs(two_valued - var_w) < 1e-12
    rms = np.sqrt(var_w)
    print(f"rho = {rho:+.1f}: width variance {var_w:.3f} nm^2")
    print(f"  rms width {rms:.3f} nm = {rms / sigma:.3f} sigma")
    print(f"  three-sigma width {3 * rms:.2f} nm")
    print(f"  rms width / mean width {100 * rms / mean_width:.1f} %")
    print(f"  centreline rms {np.sqrt(var_c):.3f} nm")

# Displacements counted outward: the width change is their sum
outward = density_average(lambda l, r: (l + r)**2, sigma, sigma, -0.8)
assert abs(outward - 2 * sigma**2 * (1 - 0.8)) < 1e-8
print(f"outward convention, rho_out = -0.8: {outward:.3f} nm^2")

# Simulated edges on a long periodic line
rng = np.random.default_rng(12345)
n_points, step = 2**20, 1.0
x = np.arange(n_points) * step
k_full = 2 * np.pi * np.fft.fftfreq(n_points, step)
k_half = 2 * np.pi * np.fft.rfftfreq(n_points, step)
norm = np.sqrt(np.mean(np.exp(-(k_full * corr_length)**2 / 4)))
spectral_filter = np.exp(-(k_half * corr_length)**2 / 8) / norm


def rough_line(rms):
    """Gaussian random line and its slope, with the stated rms."""
    spectrum = np.fft.rfft(rng.standard_normal(n_points))
    spectrum *= rms * spectral_filter
    line = np.fft.irfft(spectrum, n_points)
    slope = np.fft.irfft(1j * k_half * spectrum, n_points)
    return line, slope


shared_var = 0.8 * sigma**2
private_var = 0.2 * sigma**2
mandrel, slope = rough_line(np.sqrt(shared_var))
private_left, _ = rough_line(np.sqrt(private_var))
private_right, _ = rough_line(np.sqrt(private_var))

# Conformal layer: move every mandrel point along its local normal
stretch = np.sqrt(1 + slope**2)
x_outer = x - mean_width * slope / stretch
y_outer = mandrel + mean_width / stretch
assert np.all(np.diff(x_outer) > 0)     # outer surface has no folds
outer = np.interp(x, x_outer, y_outer, period=n_points * step)

left_edge = mandrel + private_left
right_edge = outer + private_right
fin_width = right_edge - left_edge
rho_spacer = np.corrcoef(left_edge, right_edge)[0, 1]
var_spacer = np.var(fin_width)
assert abs(rho_spacer - shared_var / (shared_var + private_var)) < 0.01
assert abs(var_spacer / (2 * sigma**2 * (1 - 0.8)) - 1) < 0.04
print(f"shared mandrel variance: {shared_var:.3f} nm^2")
print(f"private variance per edge: {private_var:.3f} nm^2")
print(f"simulated spacer fin: correlation {rho_spacer:+.3f}")
print(f"simulated spacer fin: variance {var_spacer:.4f} nm^2")

# Control: two edges drawn independently
free_left, _ = rough_line(sigma)
free_right, _ = rough_line(sigma)
rho_free = np.corrcoef(free_left, free_right)[0, 1]
var_free = np.var(free_right - free_left)
assert abs(rho_free) < 0.03
assert abs(var_free / (2 * sigma**2) - 1) < 0.04
print(f"simulated independent edges: correlation {rho_free:+.3f}")
print(f"simulated independent edges: variance {var_free:.4f} nm^2")

# Neglected effect: unequal edges
s_left, s_right = 0.4, 0.6
var_unequal = width_variance(s_left, s_right, 0.8)
check = density_average(lambda l, r: (r - l)**2, s_left, s_right, 0.8)
assert abs(check - var_unequal) < 1e-8
print(f"unequal edges: {s_left:.1f} and {s_right:.1f} nm, rho = +0.8")
print(f"  width variance {var_unequal:.3f} nm^2")
print(f"  rms width {np.sqrt(var_unequal):.3f} nm")

# Neglected effect: averaging of the width along the gate
a = gate_length / corr_length
factor = np.sqrt(np.pi) * erf(a) / a - (1 - np.exp(-a**2)) / a**2
integral = quad(lambda s: (gate_length - s)
                * np.exp(-(s / corr_length)**2), 0, gate_length)[0]
assert abs(2 * integral / gate_length**2 - factor) < 1e-10
steps = int(round(gate_length / step))
deviation = fin_width - fin_width.mean()
running = np.concatenate(
    ([0.0], np.cumsum((deviation[1:] + deviation[:-1]) / 2 * step)))
gate_mean = (running[steps:] - running[:-steps]) / gate_length
assert abs(np.var(gate_mean) / var_spacer / factor - 1) < 0.03
print(f"gate averaging: variance factor {factor:.3f}")
for rho in correlations:
    averaged = np.sqrt(factor * 2 * sigma**2 * (1 - rho))
    print(f"  rho = {rho:+.1f}: gate-averaged rms {averaged:.3f} nm")

# Neglected effect: thickness is constant along the normal, not along y
slope_var = 2 * shared_var / corr_length**2
extra_mean = mean_width * slope_var / 2
extra_rms = mean_width * slope_var / np.sqrt(2)
layer_width = outer - mandrel
assert abs((layer_width.mean() - mean_width) / extra_mean - 1) < 0.05
assert abs(layer_width.std() / extra_rms - 1) < 0.10
print(f"rms mandrel slope: {np.sqrt(slope_var):.4f} (no unit)")
print(f"slope effect: mean extra width {extra_mean:.4f} nm")
print(f"slope effect: rms width {extra_rms:.4f} nm")

print("PASS")
```

Output:

```
mean fin width: 7.0 nm
rms roughness of each edge: 0.50 nm
edge variance: 0.250 nm^2
correlation length: 20 nm
gate length: 20 nm
rho = +0.0: width variance 0.500 nm^2
  rms width 0.707 nm = 1.414 sigma
  three-sigma width 2.12 nm
  rms width / mean width 10.1 %
  centreline rms 0.354 nm
rho = +0.8: width variance 0.100 nm^2
  rms width 0.316 nm = 0.632 sigma
  three-sigma width 0.95 nm
  rms width / mean width 4.5 %
  centreline rms 0.474 nm
rho = -0.8: width variance 0.900 nm^2
  rms width 0.949 nm = 1.897 sigma
  three-sigma width 2.85 nm
  rms width / mean width 13.6 %
  centreline rms 0.158 nm
outward convention, rho_out = -0.8: 0.100 nm^2
shared mandrel variance: 0.200 nm^2
private variance per edge: 0.050 nm^2
simulated spacer fin: correlation +0.801
simulated spacer fin: variance 0.1001 nm^2
simulated independent edges: correlation +0.001
simulated independent edges: variance 0.5026 nm^2
unequal edges: 0.4 and 0.6 nm, rho = +0.8
  width variance 0.136 nm^2
  rms width 0.369 nm
gate averaging: variance factor 0.862
  rho = +0.0: gate-averaged rms 0.656 nm
  rho = +0.8: gate-averaged rms 0.294 nm
  rho = -0.8: gate-averaged rms 0.881 nm
rms mandrel slope: 0.0316 (no unit)
slope effect: mean extra width 0.0035 nm
slope effect: rms width 0.0049 nm
PASS
```
